\section*{Predissociation widths: the golden rule and the Airy form of their oscillation}

Let $R$ be the internuclear distance and $\mu$ the reduced mass of a diatomic molecule without rotation. Two diabatic electronic states have potentials $V_1(R)$, which supports vibrational levels, and $V_2(R)$, which is repulsive and open at the energies considered. They are coupled by a real electronic matrix element $V$, taken first as independent of $R$. Atomic units are used in the algebra, so $\hbar=1$. The uncoupled functions obey
\begin{equation}
\left[\frac{p^2}{2\mu}+V_1\right]\chi_v=E_v\chi_v,\qquad
\left[\frac{p^2}{2\mu}+V_2\right]\psi_E=E\psi_E,
\end{equation}
with $\langle\chi_v|\chi_{v'}\rangle=\delta_{vv'}$ and $\langle\psi_E|\psi_{E'}\rangle=\delta(E-E')$. The second condition is energy normalization. It gives $|\langle\chi_v|\psi_E\rangle|^2$ the dimension of an inverse energy. The width $\Gamma_v$ is the full width at half maximum of the resonance, and the population of the level decays as $e^{-\Gamma_v t}$.

To find the width, keep one level and the whole continuum:
\begin{equation}
\Psi=a\,\chi_v|1\rangle+\int b(E')\,\psi_{E'}|2\rangle\,dE'.
\end{equation}
Projecting the coupled Schr\"odinger equation on each component gives, with $V_{vE'}=V\langle\chi_v|\psi_{E'}\rangle$ real,
\begin{equation}
(E-E_v)a=\int V_{vE'}b(E')\,dE',\qquad (E-E')b(E')=V_{vE'}a .
\end{equation}
A decaying state has only outgoing waves in the open channel. This selects $b(E')=V_{vE'}a/(E-E'+i0)$, and insertion in the first equation gives
\begin{equation}
E-E_v=\int\frac{V_{vE'}^2}{E-E'+i0}\,dE'
=\mathcal P\!\!\int\frac{V_{vE'}^2}{E-E'}\,dE'-i\pi V_{vE}^2 ,
\end{equation}
because $1/(x+i0)=\mathcal P(1/x)-i\pi\delta(x)$. To lowest order in $V$ the right side may be evaluated at $E=E_v$. The principal value is then a level shift. The imaginary part of the energy is $-\Gamma_v/2$, since $|e^{-iEt}|^2=e^{-\Gamma_v t}$. Hence
\begin{equation}
\boxed{\;\Gamma_v=2\pi V^2\,|\langle\chi_v|\psi_{E}\rangle|^2,\qquad E=E_v.\;}
\label{golden}
\end{equation}

Two approximations were made. The continuum coupling must vary little over the width and the shift. The other levels must also be negligible: eliminating the continuum couples $v$ to $v'$ by a term of order $V^2$, which changes the energy by its square divided by $E_v-E_{v'}$. Both corrections are of order $V^4$, so the error relative to a typical width grows as $V^2$. For levels of typical width, the condition is that widths and shifts be small compared with the level spacing and with the energy range over which $V_{vE}$ varies.

Energy normalization fixes the amplitude of $\psi_E$ at large $R$. Let $\psi_E\to A\sin(kR+\delta)$ with $k^2=2\mu[E-V_2(\infty)]$. The singular part of the overlap of two such functions comes from the difference of their phases,
\begin{equation}
\frac{A^2}{2}\int_0^\infty\cos[(k-k')R]\,dR=\frac{\pi A^2}{2}\delta(k-k')
=\frac{\pi A^2}{2}\,\frac{k}{\mu}\,\delta(E-E'),
\end{equation}
where $dE/dk=k/\mu$ was used. Therefore $A=(2\mu/\pi k)^{1/2}$. The same factor follows from a large box of length $L$. A box state has squared amplitude $2/L$, the condition $kL+\delta=n\pi$ gives $dn/dE\simeq\mu L/\pi k$, and the product is $2\mu/\pi k$. A squared box overlap divided by the box level spacing is thus the squared overlap in (\ref{golden}).

Now let the curves cross once, at $R_x$, where $V_1=V_2=E_x$. Put $x=R-R_x$, $\varepsilon=E-E_x$ and $F_i=-V_i'(R_x)$. The overlap is simplest in momentum space, where $x=i\,d/dp$. First replace the curves by their tangents, $V_i=E_x-F_ix$. The Schr\"odinger equation is then of first order,
\begin{equation}
iF_i\frac{df_i}{dp}=\left(\frac{p^2}{2\mu}-\varepsilon\right)f_i
\;\Rightarrow\;
f_i(p)=\frac{1}{\sqrt{2\pi|F_i|}}\exp\!\left[-\frac{i}{F_i}\left(\frac{p^3}{6\mu}-\varepsilon p\right)\right].
\label{linear}
\end{equation}
The prefactor gives energy normalization: in $\int f_\varepsilon^*f_{\varepsilon'}\,dp$ the cubic terms cancel, and $\int e^{i(\varepsilon'-\varepsilon)p/F}dp=2\pi|F|\delta(\varepsilon-\varepsilon')$.

The overlap $S=\int f_1^*f_2\,dp$ contains the factor $1/F_1-1/F_2$ in its phase. Its sign can be reversed by $p\to-p$, so only $\gamma=|1/F_1-1/F_2|$ matters:
\begin{equation}
S=\frac{1}{2\pi|F_1F_2|^{1/2}}\int_{-\infty}^{\infty}
\exp\!\left[i\gamma\left(\frac{p^3}{6\mu}-\varepsilon p\right)\right]dp .
\end{equation}
Set $p=(2\mu/\gamma)^{1/3}t$. Then $\gamma p^3/6\mu=t^3/3$ and $\gamma\varepsilon p=\varepsilon(2\mu\gamma^2)^{1/3}t$. With $\mathrm{Ai}(y)=(2\pi)^{-1}\int e^{i(t^3/3+yt)}dt$,
\begin{equation}
S=\frac{(2\mu/\gamma)^{1/3}}{|F_1F_2|^{1/2}}\,\mathrm{Ai}(-z_L),\qquad
z_L=\varepsilon(2\mu\gamma^2)^{1/3}.
\label{SL}
\end{equation}
This holds for forces of equal or opposite sign.

The bound function has unit norm, not energy normalization. The relation between the two is classical. Since $dp/dt=F$ along a trajectory, the density in (\ref{linear}) satisfies $|f|^2dp=dt/2\pi$: an energy-normalized function carries probability $1/2\pi$ per unit of classical time. A bound orbit lasts one period $2\pi/\omega_v$, so a function with this density has norm $1/\omega_v$, when the rapidly oscillating interference between branches of the orbit is dropped. To leading semiclassical order, therefore, $\chi_v\simeq\omega_v^{1/2}f_1$ near the crossing. The frequency follows from the quantization condition $\int k_1dR=(v+\tfrac12)\pi$ between the turning points, with $k_i=[2\mu(E-V_i)]^{1/2}$. Differentiation with respect to $E$ gives half a period on the left and $\pi\,dv/dE$ on the right, so $\omega_v=dE/dv$. For linear curves the width is $2\pi V^2\omega_vS^2$.

Real curves bend between the crossing and the turning points. For these, let $x_i(p)$ be the position at which a particle of energy $E$ on curve $i$ has momentum $p$, on the limb that contains the crossing. The semiclassical momentum function is
\begin{equation}
f_i(p)=\frac{1}{\sqrt{2\pi|F_i(x_i)|}}\exp\!\left[-i\int_0^p x_i(p')\,dp'\right],
\end{equation}
where $F_i(x_i)$ is now the local force. The operator $i\,d/dp$ acting on the phase returns $x_i$, as it should. The density is still $|f_i|^2dp=dt/2\pi$, which is all that $\chi_v\simeq\omega_v^{1/2}f_1$ requires of the bound curve. On the open curve, where the classical time is unbounded, the function is also energy-normalized: $\partial x_2/\partial E=-1/F_2$, so functions of nearby energies differ in phase by $(E'-E)\int dp/F_2=(E'-E)t$, and $\int e^{i(E'-E)t}dt/2\pi=\delta(E-E')$.

The phase of the overlap integrand is
\begin{equation}
\Phi(p)=\int_0^p[x_1(p')-x_2(p')]\,dp' .
\end{equation}
It is stationary where the two particles have the same position and momentum. That happens at the crossing, with $p=\pm\mu u$ and $u=(2\varepsilon/\mu)^{1/2}$: the transition takes place at $R_x$ with the nuclear velocity unchanged. If $V$ depends on $R$, the same argument puts $V(R_x)$ into the semiclassical width, while in (\ref{golden}) $V(R)$ stays inside the integral.

The value of $\Phi$ at the stationary point is an action. Integrating by parts, and noting that $x_i=0$ at the crossing and $p=0$ at the turning point $a_i$,
\begin{equation}
\int_0^{\mu u}x_i\,dp=-\int_{a_i}^{R_x}k_i\,dR=
\begin{cases}-\varphi_i,& a_i<R_x\ (F_i>0),\\ +\varphi_i,& a_i>R_x\ (F_i<0),\end{cases}
\end{equation}
where $\varphi_i>0$ is the action between turning point and crossing. Hence $|\Phi(\mu u)|=\varphi$ with
\begin{equation}
\varphi=|\varphi_1-\varphi_2|\ (F_1F_2>0),\qquad
\varphi=\varphi_1+\varphi_2\ (F_1F_2<0).
\label{phi}
\end{equation}
The difference belongs to a repulsive curve crossing the inner limb of the well, the sum to one crossing the outer limb.

Two stationary points that merge as $\varepsilon\to0$ are treated together by a change of variable that makes the phase cubic, $\Phi(p)=t^3/3-zt$, after $p\to-p$ if needed. The cubic is stationary at $t=\pm\sqrt z$, where its magnitude is $\tfrac23z^{3/2}$. Equality of the phases requires
\begin{equation}
\tfrac23z^{3/2}=\varphi .
\label{z}
\end{equation}
The integrand becomes $g(t)e^{i(t^3/3-zt)}$ with $g=(2\pi)^{-1}|F_1F_2|^{-1/2}dp/dt$. Reversing the motion changes $p$ but not $x_i$, so $\Phi$ is odd, $p(t)$ is odd and $g$ is even. It has the same value $g_0$ at both stationary points, and $g=g_0+(t^2-z)h(t)$ with $h$ smooth. Integration by parts turns the second term into $i\int h'(t)e^{i(t^3/3-zt)}dt$, which involves the slow variation of $g$ and is dropped. What remains is $S=2\pi g_0\mathrm{Ai}(-z)$.

To obtain $g_0$, differentiate the phase twice at a stationary point: $|\Phi''(p)|(dp/dt)^2=2\sqrt z$. Energy conservation, $p/\mu-F_i\,dx_i/dp=0$, gives $dx_i/dp=p/(\mu F_i)$. At $p=\mu u$ this makes $|\Phi''|=u\gamma$. Since $|F_1F_2|\gamma=|F_1-F_2|\equiv\Delta F$,
\begin{equation}
g_0^2=\frac{1}{4\pi^2|F_1F_2|}\,\frac{2\sqrt z}{u\gamma}
=\frac{2\sqrt z}{4\pi^2u\,\Delta F},\qquad
S^2=\frac{2\sqrt z}{u\,\Delta F}\,\mathrm{Ai}^2(-z).
\end{equation}
Multiplication by $2\pi V^2\omega_v$ yields Child's form of the width,
\begin{equation}
\boxed{\;\Gamma_v\simeq\frac{4\pi V^2\omega_v}{u\,\Delta F}\,z^{1/2}\,\mathrm{Ai}^2(-z).\;}
\label{child}
\end{equation}
For straight lines $\varphi=\gamma(\varepsilon\mu u-\mu^2u^3/6)=\tfrac23(2\mu\gamma^2)^{1/2}\varepsilon^{3/2}$, so $z=z_L$. Also $z_L^{1/2}/u=\tfrac12(2\mu)^{2/3}\gamma^{1/3}$, and (\ref{child}) returns $2\pi V^2\omega_vS^2$ with (\ref{SL}).

This last ratio is finite at $\varepsilon=0$, so the width passes smoothly through the crossing energy. Below it, $u$ and $\sqrt z$ are both imaginary. One uses $|z|^{1/2}/|u|$, negative $z$, and actions computed with $[2\mu(V_i-E)]^{1/2}$. The Airy function then has a positive argument and decays, which describes tunnelling to the crossing. The derivation needs a single crossing and forces that do not vanish between it and the turning points.

Well above the crossing, $\mathrm{Ai}(-z)\simeq\pi^{-1/2}z^{-1/4}\sin(\tfrac23z^{3/2}+\tfrac{\pi}{4})$ and
\begin{equation}
\Gamma_v\simeq\frac{4V^2\omega_v}{u\,\Delta F}\sin^2\!\left(\varphi+\frac{\pi}{4}\right).
\label{sin}
\end{equation}
The prefactor has a direct meaning. In one passage the energy gap between the curves changes as $u\Delta F\,t$, so first-order perturbation theory gives the transition probability
\begin{equation}
P=V^2\left|\int_{-\infty}^{\infty}e^{iu\Delta F\,t^2/2}\,dt\right|^2=\frac{2\pi V^2}{u\,\Delta F},
\end{equation}
the weak-coupling Landau--Zener result. Two passages per period, added as probabilities, give the rate $2P\,\omega_v/2\pi=2V^2\omega_v/(u\Delta F)$. This is (\ref{sin}) with $\sin^2$ replaced by its mean $\tfrac12$. The oscillation is the interference between the transition amplitudes of the inward and outward passages: they can double the classical rate or cancel.

The rate at which the phase runs with $v$ follows from $d\varphi_i/dE=\int\mu\,dR/k_i=\tau_i$, the classical time between turning point and crossing. The moving endpoint contributes nothing because $k_i$ vanishes there. Therefore
\begin{equation}
\frac{d\varphi}{dv}=\omega_v|\tau_1-\tau_2|\quad\text{or}\quad\omega_v(\tau_1+\tau_2),
\label{advance}
\end{equation}
for forces of equal or opposite sign, the first when the larger action also belongs to the larger time. Minima lie at the zeros of $\mathrm{Ai}(-z)$, close to $\varphi=(n-\tfrac14)\pi$ with $n=1,2,\dots$, and, where the phase advances by less than $\pi/2$ per level, the minima seen at integer $v$ are separated by about $\pi/(d\varphi/dv)$ levels.

As an example take round model parameters: $\mu=10$ u and a Morse well $V_1=D(1-e^{-ax})^2$ with $D=4$ eV and $a=1.5$ \AA$^{-1}$, where $x$ is from here on measured from the minimum of the well. The repulsive curve is an exponential with exponent $8$ \AA$^{-1}$ and asymptote $-2$ eV. It crosses the inner limb at $x=-0.15$ \AA, where $E_x=0.2547$ eV, and the coupling is $V=0.02$ eV. The forces there are $3.792$ and $18.037$ eV/\AA, so $\Delta F=14.245$ eV/\AA.

The widest level is $v=5$, at $E_5=0.4629$ eV, which is $\varepsilon=0.2082$ eV above the crossing. With $\hbar^2/2\mu=2.090\times10^{-4}$ eV\,\AA$^2$,
\begin{equation}
\hbar u=2\left(\frac{\hbar^2}{2\mu}\,\varepsilon\right)^{1/2}=0.01319\ \text{eV\,\AA}.
\end{equation}
The Morse levels satisfy $\sqrt{D-E_v}=\sqrt D-a(\hbar^2/2\mu)^{1/2}(v+\tfrac12)$. Differentiation gives $\hbar\omega_v=2a[(\hbar^2/2\mu)(D-E_v)]^{1/2}=0.08157$ eV. The action difference is $\varphi=0.7506$, so $z=(3\varphi/2)^{2/3}=1.082$ and $\mathrm{Ai}(-z)=0.5345$. Equation (\ref{child}), with $\hbar$ restored, gives
\begin{equation}
\Gamma_5\simeq\frac{4\pi(0.02)^2(0.08157)}{(0.01319)(14.245)}\,(1.082)^{1/2}(0.5345)^2\ \text{eV}
=6.485\times10^{-4}\ \text{eV}.
\end{equation}
The golden rule with a numerically integrated continuum function has a squared overlap of $0.2582$ eV$^{-1}$, and $2\pi(0.02)^2(0.2582)$ is $6.489\times10^{-4}$ eV. The lifetime $\hbar/\Gamma_5$ is $1.01$ ps.

An independent width comes from the coupled two-channel problem. Rotating the coordinate into the complex plane makes outgoing waves decay, and the resonance appears as an eigenvalue $E-i\Gamma/2$. Some widths, in $10^{-4}$ eV, are:
\begin{center}
\begin{tabular}{rccc}
$v$ & coupled & golden rule & Airy\\
0 & 0.120 & 0.121 & 0.115\\
2 & 2.154 & 2.167 & 2.162\\
5 & 6.520 & 6.489 & 6.485\\
9 & 0.024 & 0.022 & 0.024\\
12 & 3.249 & 3.238 & 3.239\\
16 & 0.005 & 0.006 & 0.004\\
20 & 2.281 & 2.277 & 2.273
\end{tabular}
\end{center}
Levels $0$ to $2$ lie below the crossing and predissociate by tunnelling. Above it the width rises and falls, and between $v=5$ and $v=16$ it drops by a factor of more than a thousand.

For $v=0$ to $30$, the golden rule departs from the coupled calculation by at most $0.5\%$ of the largest width. Doubling $V$ raises this to $2.0\%$, the factor of four expected from corrections of relative order $V^2$. The Airy form departs from the golden rule by at most $0.32\%$ of the largest width. These figures do not measure the relative accuracy near a minimum. At $v=16$ the leading term nearly cancels, the neglected terms need not, and the golden rule lies $16\%$ above the coupled value while the Airy form lies $15\%$ below it.

The zeros of the Airy function, interpolated in $v$, fall at $8.8$, $16.1$ and $24.2$; the computed minima are at $v=9$, $16$ and $24$. At $v=15$ the classical times in (\ref{advance}) give an advance of $0.419$ rad per level, hence a period of $7.5$ levels. Between the first and last minimum the phase-averaged width agrees with the Landau--Zener rate to better than $1\%$. A coupling that varies as $1+(R-R_x)/(1\ \text{\AA})$ changes the widths by at most $0.4\%$ of the largest, which supports the use of $V(R_x)$.

Beyond the levels nearest the crossing energy, the true actions are needed. The straight-line formula, with $z_L$ in place of $z$, errs by up to $59\%$ of the largest width. Both repulsive walls are convex and lie above their tangents. Above the crossing energy the tangents therefore put the turning points too far from the crossing and overestimate both actions. The error in $\varphi_1$ is the larger one here, so the difference is overestimated too. Already at $v=5$ the forces above give $z_L=1.23$ against $z=1.08$.

For a crossing on the outer limb the two times add, and well above the crossing energy the phase runs faster. A second repulsive curve, with exponent $4$ \AA$^{-1}$ and asymptote $-1$ eV, crosses the same well at $x=0.30$ \AA. Here the Airy form with $\varphi=\varphi_1+\varphi_2$ agrees with the golden rule to $0.13\%$ of the largest width. At $v=15$ the phase advances by $1.95$ rad per level. Since $\sin^2$ has period $\pi$, this advance corresponds to a period of $1.6$ levels, too short to be resolved at integer $v$. An advance of $1.95$ cannot be told from one of $\pi-1.95=1.19$ in the opposite sense, so the widths appear to oscillate with a period of about $2.6$ levels. A period read from measured widths therefore fixes the phase advance only up to this ambiguity. Knowing that the crossing is on the outer limb does not remove it, since there the advance starts from zero at the crossing energy and can lie on either side of $\pi/2$.

\section*{What the check program prints}
Values printed by the check:
\begin{verbatim}
reduced mass 10.0 u; hbar^2/2mu 2.09008e-04 eV A^2
Morse depth 4.00 eV, exponent 1.50 1/A
inner curve: x_c -0.15 A, asymptote -2.00 eV, exponent 8.0 1/A, E_c 0.2547 eV
outer curve: x_c 0.30 A, asymptote -1.00 eV, exponent 4.0 1/A, E_c 0.5253 eV
coupling 0.020 eV; inner forces 3.792, 18.037 eV/A
inner crossing, widths in eV
 v   E_v/eV   coupled    golden     Airy
 0  0.0433  1.197e-05  1.212e-05  1.151e-05
 1  0.1291  7.167e-05  7.242e-05  7.169e-05
 2  0.2139  2.154e-04  2.167e-04  2.162e-04
 3  0.2978  4.265e-04  4.266e-04  4.265e-04
 4  0.3808  6.111e-04  6.083e-04  6.085e-04
 5  0.4629  6.520e-04  6.489e-04  6.485e-04
 6  0.5440  5.080e-04  5.086e-04  5.072e-04
 7  0.6241  2.611e-04  2.643e-04  2.625e-04
 8  0.7033  5.775e-05  5.958e-05  5.842e-05
 9  0.7816  2.399e-06  2.160e-06  2.406e-06
10  0.8590  9.379e-05  9.301e-05  9.437e-05
11  0.9353  2.391e-04  2.381e-04  2.394e-04
12  1.0108  3.249e-04  3.238e-04  3.239e-04
13  1.0853  2.944e-04  2.945e-04  2.931e-04
14  1.1589  1.774e-04  1.787e-04  1.767e-04
15  1.2315  5.551e-05  5.656e-05  5.501e-05
16  1.3032  5.084e-07  5.919e-07  4.326e-07
17  1.3740  3.294e-05  3.258e-05  3.373e-05
18  1.4438  1.195e-04  1.190e-04  1.206e-04
19  1.5127  2.006e-04  1.999e-04  2.009e-04
20  1.5806  2.281e-04  2.277e-04  2.273e-04
21  1.6476  1.904e-04  1.907e-04  1.891e-04
22  1.7136  1.130e-04  1.138e-04  1.118e-04
23  1.7787  3.847e-05  3.907e-05  3.763e-05
24  1.8429  1.447e-06  1.547e-06  1.254e-06
25  1.9061  1.364e-05  1.345e-05  1.430e-05
26  1.9684  6.244e-05  6.219e-05  6.365e-05
27  2.0298  1.207e-04  1.203e-04  1.216e-04
28  2.0902  1.607e-04  1.603e-04  1.607e-04
29  2.1497  1.662e-04  1.660e-04  1.654e-04
30  2.2082  1.377e-04  1.379e-04  1.364e-04
widest level v=5: overlap^2 0.25819 1/eV
  hbar omega 0.08157 eV, hbar u 0.01319 eV A
  phase 0.7506 rad, z 1.0822, Ai(-z) 0.5345
  width 6.4891e-04 eV, lifetime 1.014 ps
minima predicted at v = 8.83 16.10 24.22
minima computed at v = 9 16 24
v=15: phase advance 0.4186 rad/level, period 7.51 levels
outer crossing, v=15: phase advance 1.9480 rad/level
largest level shift 4.033e-04 eV
largest errors as fractions of the largest width:
  golden rule 4.94e-03, coupling doubled 2.00e-02
  uniform Airy 0.0032, linear curves 0.5894
  uniform Airy, outer crossing 0.0013
  change when V varies as 1+(x-x_c)/(1 A): 0.0039
box normalization error 8.5e-06; Airy overlap 1.1e-05
phase-averaged width / Landau-Zener width 0.9991
tests ok
\end{verbatim}
